# Fano factor of a leakage path switched by one trap

## Problem

Electrons leak through a thin insulator along one local path. While a nearby trap is empty the path is open, and electrons cross it one at a time, independently of one another, at a mean rate $G$. When the trap captures an electron, its charge closes the path completely; when the trap empties, the path opens again. An open path closes at rate $a=1/t_{\rm on}$ and a closed path opens at rate $b=1/t_{\rm off}$, where $t_{\rm on}$ and $t_{\rm off}$ are the mean open and closed times. The three rates are constant, finite and positive, and the trap switches independently of the electrons that cross the path. The electron captured by the trap is not counted in the current.

The Fano factor is $F=S(0)/(2eI)$, where $I$ is the mean current, $e$ the elementary charge and $S(f)$ the one-sided spectral density of the current fluctuations. $S(0)$ means the low-frequency plateau, without the direct-current line.

1. Calculate $F$ and show that it exceeds one. Does this require a slow trap?
2. Find the noise at finite frequency.
3. Which of the assumptions are needed for $F>1$?
4. Evaluate the noise for an open-path current of 1 pA, $t_{\rm on}=20$ ms and $t_{\rm off}=5$ ms, and judge what the model neglects in a 2 nm SiO$_2$ gate oxide at 1 V and 300 K.

## Solution

### From noise to counting

Let $N$ electrons cross in a window of length $T$, carrying the charge $Q=eN$. If $c(t)$ is the autocovariance of the current, then for a long window

$$\mathrm{Var}\,Q\simeq T\int_{-\infty}^{\infty}c(t)\,dt .$$

The one-sided spectrum is $S(f)=2\int_{-\infty}^{\infty}c(t)\cos(2\pi ft)\,dt$, so $\mathrm{Var}\,Q\simeq T\,S(0)/2$ and $S(0)=2e^2\,\mathrm{Var}\,N/T$. With $I=e\langle N\rangle/T$,

$$F=\frac{S(0)}{2eI}=\lim_{T\to\infty}\frac{\mathrm{Var}\,N}{\langle N\rangle}.$$

A Poissonian current has $\mathrm{Var}\,N=\langle N\rangle$ and therefore $F=1$.

### Statistics of the trap

Let $u(t)=1$ when the path is open and $u(t)=0$ when it is closed. The probability $P(t)$ of finding it open obeys

$$\frac{dP}{dt}=-aP+b(1-P)=b-kP,\qquad k=a+b .$$

The stationary value is $p=b/k$, and the closed fraction of time is $q=1-p=a/k$. The general solution is $P(t)=p+[P(0)-p]e^{-kt}$.

The product $u(0)u(t)$ equals one only if the path is open at both times. It is open at time 0 with probability $p$; given that, $P(0)=1$ and it is open at $t>0$ with probability $p+qe^{-kt}$. Hence

$$C(t)=\langle u(0)u(t)\rangle-p^2=p\,(p+qe^{-kt})-p^2=pq\,e^{-kt}.$$

By stationarity, $C(-t)=C(t)$.

### Variance of the count

Let $X=\int_0^T u\,dt$ be the total open time in the window. Because the trap takes no notice of the transfers, $N$ at given $X$ is a Poisson variable with mean $GX$ and variance $GX$, so its mean square is $GX+G^2X^2$. Averaging over $X$,

$$\langle N\rangle=G\langle X\rangle=GpT,$$

$$\mathrm{Var}\,N=G\langle X\rangle+G^2\langle X^2\rangle-G^2\langle X\rangle^2=GpT+G^2\,\mathrm{Var}\,X .$$

The first term is ordinary shot noise. The second comes from the random open time.

The variance of $X$ is the double integral of $C(t-t')$ over the window. Pairs of times separated by $s$ occur with weight $T-s$, and each sign of $t-t'$ contributes equally:

$$\mathrm{Var}\,X=2pq\int_0^T(T-s)e^{-ks}ds .$$

The two parts are

$$T\int_0^Te^{-ks}ds=\frac{T(1-e^{-kT})}{k},\qquad \int_0^Ts\,e^{-ks}ds=\frac{1-e^{-kT}}{k^2}-\frac{Te^{-kT}}{k}.$$

On subtraction the terms in $Te^{-kT}$ cancel, which leaves

$$\mathrm{Var}\,X=2pq\left[\frac Tk-\frac{1-e^{-kT}}{k^2}\right].$$

Dividing $\mathrm{Var}\,N$ by $GpT$ gives the Fano factor of a finite window,

$$F_T=1+\frac{2Gq}{k}\left[1-\frac{1-e^{-kT}}{kT}\right].$$

For $G=10$, $a=1$, $b=2$ (all in s$^{-1}$) and $T=3$ s this is 2.975339. The count distribution obtained directly from the master equation gives the same six decimals.

### The zero-frequency result

For $kT\to\infty$ the square bracket tends to one. Since $q/k=a/k^2$,

$$\boxed{F=1+\frac{2Ga}{(a+b)^2}}$$

Every factor in the second term is positive, so $F>1$. This step uses no relation between $G$, $a$ and $b$: the trap need not be slow.

Slowness affects the size of the excess. Let $m=G/a=Gt_{\rm on}$ be the mean number of electrons per open period. Substituting $G=ma$,

$$F=1+2m\left(\frac{a}{a+b}\right)^2=1+2mq^2 .$$

A large $m$ gives a large $F$ unless the path is seldom closed. With $G=100$, $a=10^{-4}$ and $b=1$ s$^{-1}$, $m$ is $10^6$ but $q$ is only about $10^{-4}$, and $F=1.02$.

Three limits show how the excess behaves.

- **Fast trap.** If $a$ and $b$ are both multiplied by $\lambda$ at fixed $G$, the excess is divided by $\lambda$. Fast switching averages out and $F\to1$.
- **Path never closed.** For $a\to0$ at fixed $b$, the excess vanishes and the Poisson process returns.
- **Rare openings.** For $b\to0$ at fixed $a$, $q\to1$ and $F\to1+2m$. (At $b=0$ itself there is no current and $F$ is undefined.)

The last limit can be found separately. In an open period the next event is a transfer with probability $r=G/(G+a)$ and a closure with probability $1-r$, so a burst contains $n$ electrons with probability $(1-r)r^n$. This distribution has $\langle n\rangle=r/(1-r)=m$ and $\langle n(n-1)\rangle=2r^2/(1-r)^2=2m^2$. Rare bursts start independently, so their number in a long window is Poissonian with some mean $M$. Then $\langle N\rangle=M\langle n\rangle$ and $\mathrm{Var}\,N=M\langle n^2\rangle$, and

$$F=\frac{\langle n^2\rangle}{\langle n\rangle}=\frac{m+2m^2}{m}=1+2m .$$

### Finite frequency

For given $u(t)$, transfers at different times are independent, so the current at different times is correlated only through $u$, with covariance $e^2G^2C(t)$. Each transfer's correlation with itself adds the white shot noise $2eI=2e^2Gp$. With $\omega=2\pi f$,

$$S(f)=2e^2Gp+4e^2G^2pq\int_0^\infty e^{-kt}\cos\omega t\,dt=2e^2Gp+4e^2G^2pq\,\frac{k}{k^2+\omega^2}.$$

Division by $2e^2Gp$ gives

$$\frac{S(f)}{2eI}=1+\frac{2Gq}{k}\,\frac{1}{1+(\omega/k)^2}=1+\frac{F-1}{1+(f/f_c)^2},\qquad f_c=\frac{k}{2\pi}.$$

The excess has fallen to the level of the shot noise when $1+(f/f_c)^2=F-1$, that is, at $f=f_c\sqrt{F-2}$, provided $F>2$.

### Which assumptions are needed

With random switching at constant rates, three further assumptions carry the guarantee that $F>1$ for all positive rates: the trap switches independently of the transfers, the open path is Poissonian, and the trap's own electron is not counted. If any one of them is dropped, $F<1$ becomes possible, but it does not follow; $F$ may still be far above one. Neither a slow trap nor complete closing is needed. The path must, however, really switch: with $a=0$, $F=1$. It must also switch irregularly. If all open periods had one fixed length and all closed periods another, $\mathrm{Var}\,X$ would not grow with $T$, and $F$ would again be one.

**Independence of the trap.** Suppose instead that every transfer closes the path, which then reopens at rate $b$. The time $\tau$ between transfers is a sum of two independent exponential waits, with mean $1/G+1/b$ and variance $1/G^2+1/b^2$. A long sequence of $n$ transfers has a duration with variance $n\,\mathrm{Var}\,\tau$. A time deviation $\delta t$ corresponds to a count deviation $\delta t/\langle\tau\rangle$, so $\mathrm{Var}\,N=n\,\mathrm{Var}\,\tau/\langle\tau\rangle^2$ and

$$F=\frac{\mathrm{Var}\,\tau}{\langle\tau\rangle^2}=\frac{1/G^2+1/b^2}{(1/G+1/b)^2}=\frac{G^2+b^2}{(G+b)^2}<1 .$$

For $G=3$ and $b=2$ s$^{-1}$ this is $13/25=0.52$. The path still switches fully on and off, but the switching now spaces the electrons out.

**Poissonian open path.** Let the open path have its own Fano factor $F_0$, and let closing freeze its internal state, so that the path's clock runs only during $X$. In a long window the shot term $G\langle X\rangle$ becomes $F_0G\langle X\rangle$, and

$$F=F_0+\frac{2Ga}{(a+b)^2}.$$

Now $F>1$ holds if and only if the switching term exceeds $1-F_0$. If electrons cross in two successive steps of equal rate, and each must leave the path before the next can enter, then $F_0=1/2$, by the formula just found with $G=b$. With step rates of 10 s$^{-1}$ the open path passes $G=5$ electrons per second; for $a=0.1$ and $b=10$ s$^{-1}$ the switching term is only 0.0098, and $F=0.51$. When the switching term is large, the same two-step path hardly changes $F$, as the gate oxide below shows.

**Trap electron not counted.** Suppose instead that the trapped electron leaves to the far side of the oxide and is counted on leaving. For $G\to0$ at fixed $a$ and $b$, the trap then carries all the current. The time between its electrons is the sum of an open wait of rate $a$ and a closed wait of rate $b$, so the formula for successive waits gives $F\to(a^2+b^2)/(a+b)^2<1$.

**Complete closing.** Let transfers be Poissonian at rate $G_1$ when the path is open and at rate $G_0$ when it is closed. At given $X$ the mean count is $G_0T+(G_1-G_0)X$, so

$$\mathrm{Var}\,N=\langle N\rangle+(G_1-G_0)^2\,\mathrm{Var}\,X,\qquad \langle N\rangle=(pG_1+qG_0)T .$$

In a long window $\mathrm{Var}\,X\simeq2pqT/k$, and therefore

$$F=1+\frac{2(G_1-G_0)^2pq}{k\,(pG_1+qG_0)} .$$

This exceeds one whenever $G_1\neq G_0$. Partial closing is enough.

### Numbers for a gate oxide

The transfer rate is $G=10^{-12}\,\mathrm{A}/e=6.24\times10^6$ s$^{-1}$. The trap rates are $a=50$ and $b=200$ s$^{-1}$, so $k=250$ s$^{-1}$, $p=0.8$ and $q=0.2$. An open period passes $m=G\times0.020\,\mathrm{s}=1.248\times10^5$ electrons on average, and

$$F=1+2\,(1.248\times10^5)(0.2)^2\approx1.0\times10^4 .$$

The mean current is 0.80 pA and its shot noise is $2eI=2.56\times10^{-31}$ A$^2$/Hz. Multiplication by $F$ (9987 before rounding) gives $S(0)=2.56\times10^{-27}$ A$^2$/Hz, or 51 fA/$\sqrt{\rm Hz}$. The corner frequency is $250/(2\pi)=39.8$ Hz, and the excess equals the shot noise at 3.98 kHz.

A simulation of 20,000 windows of 2 s gives $F=9823$. The finite-window formula gives 9967; the difference is 1.4 % of that value, against a one-sigma sampling error of 1.0 %.

This $F$ does not mean that charge crosses in packets of ten thousand electrons. The excess part of $S(0)$ is $4(eG)^2pq/k$, which contains only the current step $eG$ and the trap times. It is the noise of a two-level current, and $F$ is large because that noise is compared with the small shot noise.

### Comparison with a real oxide

The example is modelled on random telegraph noise in the gate leakage of a small silicon transistor. Its current and times are rough illustrative values; switching times differ by orders of magnitude from trap to trap. At fixed temperature, one large correction comes from current that bypasses the switched path. Direct tunnelling at a rough 0.01 A/cm$^2$ over $10^{-10}$ cm$^2$ adds a steady 1 pA to both $eG_1$ and $eG_0$. In the two-level formula the step is unchanged and the mean current rises from 0.8 to 1.8 pA, so the excess is multiplied by $0.8/1.8$ and the Fano factor of the total current falls to about 4400. This value depends strongly on the leakage density, which varies with the oxide voltage and the exact thickness: at 0.1 A/cm$^2$ it would be about 740. Incomplete closing can matter as much. If, without bypass current, 10 % of the path current survives closure, the two-level formula gives $F\approx7900$; if 70 % survives, $F\approx770$. Complete closing is an idealisation: the electrodes screen the trapped charge, and a rough image-charge estimate for one electron in the middle of the oxide raises the barrier 1 nm away by only about 0.15 eV, which lowers a direct-tunnelling current there by about a third.

Heating can matter more. If both trap rates have an activation energy of 0.6 eV (a rough value) and $G$ is held fixed, heating from 300 K to 358 K speeds the trap up 43 times and lowers $F$ to about 230. Equal activation energies hold $a/b$ fixed; if $a/b=1/4$ at 300 K is instead a pure Boltzmann factor, the two energies differ by 0.036 eV and $F$ falls to about 265 to 330. The result depends strongly on the assumed energy: it is about 1500 for 0.3 eV and about 37 for 0.9 eV.

Other corrections are small here:

- Two equal steps in the path, taken by one electron at a time and frozen while the path is closed, lower $F$ by 0.5 at the same $G$, which leaves it near $10^4$.
- Letting the trap pass its own electron across the oxide lowers $F$ by 0.3.
- A measuring window of 1 s lowers $F$ by 0.4 %.
- Thermal backflow is negligible. If forward and backward rates stand in the ratio $e^{eV/k_BT}$, with $V$ the voltage and here $T$ the temperature, the open path has $F_0=\coth(eV/2k_BT)$, which exceeds one by $3\times10^{-17}$.

With the full 1 V across the oxide, the field is 5 MV/cm, half of a rough breakdown field of 10 MV/cm. Slow wear-out and additional traps are not included. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
TESTS (model rates in 1/s, times in s)
G=10 a=1 b=2 T=3: window Fano master eq. 2.975339, formula 2.975339
G=5 a=8 b=0.5 T=6: window Fano master eq. 2.085555, formula 2.085555
G=2 a=0.3 b=0.2 T=15: window Fano master eq. 5.160354, formula 5.160354
smallest F-1 in scan of 500 rate sets: 7.89e-07
fast trap G=10, a=b=1e5: F = 1.000050
rare bursts G=12, a=2: F from burst sum = 13.0000
slow, seldom closed G=100, a=1e-4, b=1: F = 1.0200
each transfer closes path, G=3, b=2: F = 0.5200
two-step path 10/10, a=0.1, b=10: F = 0.5098
EXAMPLE: 2 nm SiO2 gate oxide, rough typical values
open-path current = 1.00 pA
mean open time = 20.0 ms, closed time = 5.0 ms
transfer rate G = 6.2415e+06 1/s
closing rate a = 50.0 1/s, opening rate b = 200.0 1/s
relaxation rate k = 250.0 1/s, open probability p = 0.800
electrons per open period m = 1.2483e+05
mean current = 0.800 pA
Fano factor F = 9987.4
shot noise 2eI = 2.5635e-31 A^2/Hz
S(0) = 2.5603e-27 A^2/Hz
sqrt S(0) = 50.60 fA/sqrt(Hz)
corner frequency = 39.79 Hz
excess equals shot noise at 3.976 kHz
S/(2eI) there, by quadrature = 2.00000
Monte Carlo, 20000 windows of 2 s: F = 9823
formula for that window = 9967.4
Monte Carlo one-sigma error = 1.0 %
NEGLECTED EFFECTS
direct tunnelling 0.01 A/cm2 on 1e-10 cm2 = 1.00 pA: total F = 4439.4
10 % current left when closed: F = 7892.7
trap carries its electron across: F shifts by -0.320
two equal steps in the path: F shifts by -0.500
thermal backflow at 1 V, 300 K: coth-1 = 3.2e-17
window of 1 s: F = 9947.5, lower by 0.40 %
at 358 K, activation 0.6 eV: rates x 43.0, F = 233.5
oxide field = 5.00 MV/cm, 0.50 of a rough breakdown field of 10 MV/cm
```
